# Why W(NMe2)6 counts eighteen electrons: lone pairs in Th symmetry: a numerical check

```python
# Result under test: in Th-symmetric W(NR2)6 the six N lone pairs span Tg + Tu.
# Sigma bonds use metal Ag + Eg + Tu; the Tg lone pairs use the remaining d set.
# The metal-ligand overlap matrix then has rank 9, i.e. 18 bonding electrons,
# and three odd (Tu) ligand combinations stay orthogonal to all metal orbitals.
# Symbols: phi = turn of each lone pair about its W-N axis (phi = 0 is Th),
# S_pi = overlap of one lone pair with one metal d orbital.
# The molecule W(NH2)6 is then computed by RHF and PBE0 and resolved by symmetry.
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = physical_constants['Hartree energy in eV'][0]
BOHR = physical_constants['Bohr radius'][0] * 1e10
unit = np.eye(3)
sites = [(k, s) for k in range(3) for s in (1, -1)]

# ---------- group theory from the explicit action of the 24 operations ----------
group = []
for shift in range(3):
    for signs in itertools.product((1, -1), repeat=3):
        group.append(np.diag(signs) @ np.roll(unit, shift, axis=0))


def ligand_action(R, kind):
    """Matrix of operation R on six ligand orbitals."""
    A = np.zeros((6, 6))
    for i, (k, s) in enumerate(sites):
        new_position = R @ (s * unit[k])
        for j, (q, t) in enumerate(sites):
            if np.allclose(new_position, t * unit[q]):
                if kind == 'sigma':
                    A[j, i] = 1
                else:
                    A[j, i] = unit[(q + 1) % 3] @ R @ unit[(k + 1) % 3]
    return A


det = np.array([np.linalg.det(R) for R in group])
tr = np.array([np.trace(R) for R in group])
chi_e = np.array([np.trace(abs(R)) - 1 for R in group])
irreps = {'Ag': np.ones(24), 'Au': det, 'Eg': chi_e, 'Eu': det * chi_e,
          'Tg': det * tr, 'Tu': tr}


def reduce_rep(chi):
    out = {}
    for name, ch in irreps.items():
        n = (chi @ ch) / (ch @ ch)
        assert abs(n - round(n)) < 1e-10
        if round(n):
            out[name] = int(round(n))
    return out


for R in group:
    A = ligand_action(R, 'lone')
    assert np.allclose(A @ A.T, np.eye(6))
lone_rep = reduce_rep(np.array([np.trace(ligand_action(R, 'lone')) for R in group]))
sigma_rep = reduce_rep(np.array([np.trace(ligand_action(R, 'sigma')) for R in group]))
d_rep = reduce_rep(np.array([(np.trace(R)**2 + np.trace(R @ R)) / 2 - 1
                           for R in group]))
assert lone_rep == {'Tg': 1, 'Tu': 1}
assert sigma_rep == {'Ag': 1, 'Eg': 1, 'Tu': 1}
assert d_rep == {'Eg': 1, 'Tg': 1}
C4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
A4 = ligand_action(C4, 'lone')
assert not np.allclose(A4 @ A4.T, np.eye(6))


def show(rep):
    return ' + '.join(name if n == 1 else f'{n}{name}' for name, n in rep.items())


print('Lone pairs span:', show(lone_rep))
print('Sigma pairs span:', show(sigma_rep))
print('Metal d orbitals span:', show(d_rep))

# ---------- overlaps by quadrature on a uniform three-dimensional grid ----------
WN = 2.0
metal_exp, ligand_exp = 0.15, 0.40
axis = np.linspace(-9.6, 9.6, 33)
dv = (axis[1] - axis[0])**3
r = np.array(np.meshgrid(axis, axis, axis, indexing='ij')).reshape(3, -1)


def normed(f):
    return f / np.sqrt(np.sum(f * f) * dv)


x, y, z = r
G = np.exp(-metal_exp * np.sum(r * r, axis=0))
metal = np.array([normed(f * G) for f in
                  (np.ones_like(x), x, y, z, x*y, y*z, z*x,
                   2*z*z - x*x - y*y, x*x - y*y)])


def ligand_orbitals(phi):
    sigma, lone = [], []
    for k, s in sites:
        d = r - (s * WN / BOHR * unit[k])[:, None]
        L = np.exp(-ligand_exp * np.sum(d * d, axis=0))
        sigma.append((normed(L) + np.sqrt(2) * normed(-s * d[k] * L)) / np.sqrt(3))
        lone.append(normed((np.cos(phi) * d[(k+1) % 3]
                            + np.sin(phi) * d[(k+2) % 3]) * L))
    return np.array(sigma + lone)


def rank(M):
    return int(np.sum(np.linalg.svd(M, compute_uv=False) > 1e-7))


lig = ligand_orbitals(0.0)
M = metal @ lig.T * dv
S_pi = abs(M[6, 6 + sites.index((2, 1))])
t2g_sv = np.linalg.svd(M[4:7, 6:], compute_uv=False)
assert np.allclose(t2g_sv, np.sqrt(2) * S_pi, atol=1e-9)
assert rank(M[:, :6]) == 6 and rank(M) == 9
odd_lone = np.zeros((6, 3))
for k in range(3):
    odd_lone[2*k:2*k+2, k] = 1 / np.sqrt(2)
assert np.max(abs(M[4:9, 6:] @ odd_lone)) < 1e-10
lone_overlap = lig[6:] @ lig[6:].T * dv
for i, j in itertools.combinations(range(6), 2):
    if sites[i][0] != sites[j][0]:
        assert abs(lone_overlap[i, j]) < 1e-10

null = np.linalg.svd(M)[2][9:]
swap = np.array([1, 0, 3, 2, 5, 4])
inverted = np.hstack([null[:, swap], -null[:, 6 + swap]])
assert len(null) == 3 and np.allclose(inverted, -null, atol=1e-8)
null_lone = np.sum(null[:, 6:]**2) / 3
Sp_sigma = M[1, sites.index((0, 1))]
Sp_pi = M[1, 6 + sites.index((2, 1))]
assert abs(null_lone - Sp_sigma**2 / (Sp_sigma**2 + Sp_pi**2)) < 1e-8

for degrees in (-30, 20, 45):
    phi = np.radians(degrees)
    Mt = metal @ ligand_orbitals(phi).T * dv
    measured = np.sort(np.linalg.svd(Mt[4:7, 6:], compute_uv=False)**2)
    s2 = np.sin(2 * phi)
    expected = np.sort(2 * S_pi**2 * np.array([1 + s2, 1 - s2/2, 1 - s2/2]))
    assert np.allclose(measured, expected, atol=1e-9)
M_bad = metal @ ligand_orbitals(-np.pi/4).T * dv
assert rank(M_bad) == 8
print(f'Model Gaussian exponents, metal and N: {metal_exp:.2f}, {ligand_exp:.2f} bohr^-2')
print(f'Model W-N distance: {WN:.2f} angstrom')
print(f'Single lone-pair/d overlap S_pi: {S_pi:.4f}')
print(f'Tg combination/d overlap: {t2g_sv[0]:.4f}')
print(f'Metal p overlap with one sigma hybrid: {abs(Sp_sigma):.4f}')
print(f'Metal p overlap with one lone pair: {abs(Sp_pi):.4f}')
print(f'Lone-pair weight of model nonbonding Tu: {100*null_lone:.1f} %')
print(f'Bonding electrons, sigma only: {2*rank(M[:, :6])}')
print(f'Bonding electrons, Th with lone pairs: {2*rank(M)}')
print(f'Ligand electrons left nonbonding in Th: {2*(12-rank(M))}')
print(f'Bonding electrons at phi = -45 degrees: {2*rank(M_bad)}', flush=True)

# ---------- molecular calculation: W(NH2)6 at a fixed Th geometry ----------
NH, HNH = 1.02, 110.0
AUX = 'def2-universal-jkfit'
half = np.radians(HNH / 2)
atoms = [('W', np.zeros(3))]
for k, s in sites:
    N = s * WN * unit[k]
    atoms.append(('N', N))
    for side in (1, -1):
        atoms.append(('H', N + NH * (s * np.cos(half) * unit[k]
                                     + side * np.sin(half) * unit[(k+2) % 3])))


def molecule(w_basis, n_basis, h_basis):
    return gto.M(atom=[(a, tuple(p)) for a, p in atoms], unit='Angstrom',
                 basis={'W': w_basis, 'N': n_basis, 'H': h_basis},
                 ecp={'W': 'def2-svp'}, verbose=0)


def run_scf(mf, tol=1e-8, dm0=None):
    mf.conv_tol = tol
    mf.max_cycle = 60
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def analyse(mol, mf):
    S = mf.get_ovlp()
    C = mf.mo_coeff
    F = S @ (C * mf.mo_energy) @ C.T @ S
    atom_of, l_of, comp_of, flips = [], [], [], []
    for b in range(mol.nbas):
        l = mol.bas_angular(b)
        ms = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        for _ in range(mol.bas_nctr(b)):
            for c, m in enumerate(ms):
                sy = -1 if m < 0 else 1
                atom_of.append(mol.bas_atom(b))
                l_of.append(l)
                comp_of.append(c)
                flips.append(((-1)**abs(m) * sy, sy, (-1)**(l + abs(m))))
    atom_of, l_of, comp_of = map(np.array, (atom_of, l_of, comp_of))
    flips = np.array(flips)
    nao = len(l_of)
    xyz = np.array([p for _, p in atoms])
    slices = mol.aoslice_by_atom()[:, 2:4]
    reflections = []
    for k in range(3):
        R = np.zeros((nao, nao))
        mirrored = xyz.copy()
        mirrored[:, k] *= -1
        for a in range(len(atoms)):
            b = int(np.argmin(np.sum((xyz - mirrored[a])**2, axis=1)))
            p0, p1 = slices[a]
            q0, q1 = slices[b]
            R[q0:q1, p0:p1] = np.diag(flips[p0:p1, k])
        assert np.max(abs(R @ F @ R.T - F)) < 2e-3
        reflections.append(R)

    def basis_of(sig, keep):
        P = np.eye(nao)
        for s, R in zip(sig, reflections):
            P = P @ (np.eye(nao) + s * R) / 2
        w, V = np.linalg.eigh(P[np.ix_(keep, keep)])
        B = np.zeros((nao, int(np.sum(w > 0.5))))
        B[keep] = V[:, w > 0.5]
        return B

    def solve(B):
        if B.shape[1] == 0:
            return np.zeros(0), B
        e, c = eigh(B.T @ F @ B, B.T @ S @ B)
        return e, B @ c

    W_d = (atom_of == 0) & (l_of == 2)
    W_p = (atom_of == 0) & (l_of == 1)
    N_lone = np.zeros(nao, bool)
    for a, (name, p) in enumerate(atoms):
        if name == 'N':
            k = int(np.argmax(abs(p)))
            N_lone |= (atom_of == a) & (l_of == 1) & (comp_of == (k+1) % 3)

    def weight(c, mask):
        return float(np.sum(c[mask] * (S @ c)[mask]))

    nocc = mol.nelectron // 2
    levels = np.sort(mf.mo_energy)
    fermi = (levels[nocc-1] + levels[nocc]) / 2
    every = np.arange(nao)
    res = {'nao': nao, 'dTg': 0.0, 'dEg': 0.0, 'p': -6.0, 'counts': {}}
    tops = {1: [], 2: []}
    for sig in itertools.product((1, -1), repeat=3):
        odd = sig.count(-1)
        e, c = solve(basis_of(sig, every))
        n = int(np.sum(e < fermi))
        assert n == {0: 10, 1: 6, 2: 2, 3: 0}[odd]
        res['counts'][odd] = n
        for i in range(n):
            if odd == 2:
                res['dTg'] += 2 * weight(c[:, i], W_d)
            if odd == 0:
                res['dEg'] += 2 * weight(c[:, i], W_d)
            if odd == 1:
                res['p'] += 2 * weight(c[:, i], W_p)
        if odd in tops:
            tops[odd].append(e[n-1] * EV)
        if sig == (-1, 1, -1):
            top = c[:, n-1]
            res['Tg_lone'] = weight(top, N_lone)
            res['Tg_d'] = weight(top, W_d)
            cut = solve(basis_of(sig, np.where(~W_d)[0]))[0]
            res['d_rise'] = (cut[n-1] - e[n-1]) * EV
        if sig == (-1, 1, 1):
            top = c[:, n-1]
            res['Tu_lone'] = weight(top, N_lone)
            res['Tu_p'] = weight(top, W_p)
            core = max(range(n), key=lambda i: weight(c[:, i], W_p))
            assert weight(c[:, core], W_p) > 0.7
            B = np.column_stack([basis_of(sig, np.where(~W_p)[0]), c[:, core]])
            cut = solve(B)[0]
            res['p_rise'] = (cut[n-1] - e[n-1]) * EV
    for values in tops.values():
        assert np.ptp(values) < 0.02
    res['Tu'], res['Tg'] = np.mean(tops[1]), np.mean(tops[2])
    res['gap'] = res['Tu'] - res['Tg']
    res['homo'] = levels[nocc-1] * EV
    return res


def report(name, q):
    print(f'{name} ({q["nao"]} functions): top Tu {q["Tu"]:.2f}, '
          f'top Tg {q["Tg"]:.2f}, HOMO {q["homo"]:.2f} eV')
    print(f'  Tu minus Tg: {q["gap"]:.2f} eV')
    print(f'  top Tg: lone pair {100*q["Tg_lone"]:.0f} %, W d {100*q["Tg_d"]:.0f} %')
    print(f'  top Tu: lone pair {100*q["Tu_lone"]:.0f} %, W p {100*q["Tu_p"]:.0f} %')
    print(f'  W populations: d(Tg) {q["dTg"]:.2f}, d(Eg) {q["dEg"]:.2f}, '
          f'valence p {q["p"]:.2f} e')
    print(f'  rise of top Tg without W d: {q["d_rise"]:.2f} eV')
    print(f'  rise of top Tu without valence W p: {q["p_rise"]:.2f} eV', flush=True)


print(f'W(NH2)6 geometry: W-N {WN:.2f}, N-H {NH:.2f} angstrom; H-N-H {HNH:.0f} deg')
mol_small = molecule('def2-svp', '6-31g', 'sto-3g')
core_hamiltonian = scf.hf.get_hcore(mol_small)
mf_small = scf.RHF(mol_small).density_fit(auxbasis=AUX)
mf_small.get_hcore = lambda *args: core_hamiltonian
run_scf(mf_small)
small = analyse(mol_small, mf_small)
n_occ = small['counts']
print(f'Occupied orbitals per D2h block: Ag {n_occ[0]}, each Bu {n_occ[1]}, '
      f'each Bg {n_occ[2]}, Au {n_occ[3]}')
report('RHF small basis', small)

# ---------- effect of methyl on a planar nitrogen lone pair ----------
NC, CH = 1.46, 1.09


def planar_amine(methyl):
    geom = [('N', (0, 0, 0)), ('H', (0, 0, -NH))]
    for side in (1, -1):
        u = np.array([0, side * np.sin(half), np.cos(half)])
        if not methyl:
            geom.append(('H', tuple(NH * u)))
            continue
        t = np.array([0, side * np.cos(half), -np.sin(half)])
        geom.append(('C', tuple(NC * u)))
        for a in np.radians([0, 120, 240]):
            v = u / 3 + np.sqrt(8) / 3 * (np.cos(a) * t + np.sin(a) * unit[0])
            geom.append(('H', tuple(NC * u + CH * v)))
    m = gto.M(atom=geom, unit='Angstrom', basis='6-31g', verbose=0)
    mf = scf.RHF(m).run()
    assert mf.converged
    return mf.mo_energy[m.nelectron // 2 - 1] * EV


e_h, e_me = planar_amine(False), planar_amine(True)
print(f'Planar HNH2 and HNMe2 lone-pair levels (RHF): {e_h:.2f}, {e_me:.2f} eV')
print(f'Methyl shift of lone-pair level: {e_me-e_h:+.2f} eV', flush=True)

# ---------- second electronic-structure method, same integrals ----------
ks = dft.RKS(mol_small).density_fit(auxbasis=AUX, with_df=mf_small.with_df)
ks.get_hcore = lambda *args: core_hamiltonian
ks.xc = 'PBE0'
ks.grids.level = 0
run_scf(ks, tol=1e-7, dm0=mf_small.make_rdm1())
pbe0 = analyse(mol_small, ks)
report('PBE0 small basis', pbe0)
print(f'PBE0 minus RHF, Tu minus Tg: {pbe0["gap"]-small["gap"]:+.2f} eV', flush=True)

# ---------- larger basis on every element ----------
w_large = [shell for shell in gto.basis.load('def2-tzvp', 'W') if shell[0] < 3]
mol_large = molecule(w_large, '6-31g*', '6-31g')
mf_large = run_scf(scf.RHF(mol_large).density_fit(auxbasis=AUX))
large = analyse(mol_large, mf_large)
report('RHF large basis', large)
print(f'Basis shift of Tu minus Tg: {large["gap"]-small["gap"]:+.2f} eV')
print(f'Basis shift of d(Tg) population: {large["dTg"]-small["dTg"]:+.2f} e', flush=True)

assert e_me > e_h
for q in (small, large, pbe0):
    assert q['gap'] > 0
    assert abs(q['homo'] - q['Tu']) < 0.02
    assert q['Tg_lone'] > 0.5
    assert q['dTg'] > 0.3
    assert q['d_rise'] > 0.5 * q['gap']
assert abs(large['gap'] - small['gap']) < 0.5 * large['gap']
print('OK')
```

Running it gives:

```
Lone pairs span: Tg + Tu
Sigma pairs span: Ag + Eg + Tu
Metal d orbitals span: Eg + Tg
Model Gaussian exponents, metal and N: 0.15, 0.40 bohr^-2
Model W-N distance: 2.00 angstrom
Single lone-pair/d overlap S_pi: 0.3356
Tg combination/d overlap: 0.4746
Metal p overlap with one sigma hybrid: 0.4899
Metal p overlap with one lone pair: 0.1576
Lone-pair weight of model nonbonding Tu: 90.6 %
Bonding electrons, sigma only: 12
Bonding electrons, Th with lone pairs: 18
Ligand electrons left nonbonding in Th: 6
Bonding electrons at phi = -45 degrees: 16
W(NH2)6 geometry: W-N 2.00, N-H 1.02 angstrom; H-N-H 110 deg
Occupied orbitals per D2h block: Ag 10, each Bu 6, each Bg 2, Au 0
RHF small basis (98 functions): top Tu -9.64, top Tg -10.94, HOMO -9.64 eV
  Tu minus Tg: 1.30 eV
  top Tg: lone pair 72 %, W d 20 %
  top Tu: lone pair 91 %, W p 3 %
  W populations: d(Tg) 1.45, d(Eg) 0.83, valence p 0.12 e
  rise of top Tg without W d: 1.54 eV
  rise of top Tu without valence W p: 0.05 eV
Planar HNH2 and HNMe2 lone-pair levels (RHF): -10.35, -8.96 eV
Methyl shift of lone-pair level: +1.39 eV
PBE0 small basis (98 functions): top Tu -6.11, top Tg -7.26, HOMO -6.11 eV
  Tu minus Tg: 1.15 eV
  top Tg: lone pair 65 %, W d 28 %
  top Tu: lone pair 90 %, W p 4 %
  W populations: d(Tg) 2.01, d(Eg) 0.93, valence p 0.13 e
  rise of top Tg without W d: 1.22 eV
  rise of top Tu without valence W p: 0.07 eV
PBE0 minus RHF, Tu minus Tg: -0.15 eV
RHF large basis (141 functions): top Tu -9.18, top Tg -10.72, HOMO -9.18 eV
  Tu minus Tg: 1.54 eV
  top Tg: lone pair 71 %, W d 22 %
  top Tu: lone pair 90 %, W p 4 %
  W populations: d(Tg) 1.54, d(Eg) 1.23, valence p 0.49 e
  rise of top Tg without W d: 1.62 eV
  rise of top Tu without valence W p: 0.04 eV
Basis shift of Tu minus Tg: +0.24 eV
Basis shift of d(Tg) population: +0.09 e
OK
```
